**Williams–Morgan secular equation and t⁻¹ = −κCS⁻¹ + iκ for cubic cells**

For (∇²+κ²)ψ = Uψ with U = 2mV/ħ², the sine and cosine matrices are S = −κ∮W[J_L,φ_L'] and C = −κ∮W[N_L,φ_L'] over the cell surface, where J, N, H are spherical Bessel, Neumann and Hankel functions times real harmonics, φ are regular solutions in the cell and W[f,g] = f∂ₙg − g∂ₙf. The results under test are t⁻¹ = −κCS⁻¹ + iκ, K = SC⁻¹, and det[κ(C−iS) + gS] = 0 with structure constants g, for a cube of side 0.300 nm and V = V₀ + V₁Σcos(2πx_i/a). The program asserts that surface and volume forms of S agree, that t at l_max = 10 matches an extrapolated voxel solution of the Lippmann–Schwinger equation, that K is nearly symmetric in its (00,40) pair while C⁻¹S is not, and that dropping iκ fails. It also asserts φ = JC − NS outside the bounding sphere for an off-centre well, and that the inner sum in gS converges for the cube and has growing terms for a flat box whose bounding radius exceeds the neighbour distance. Finally it asserts that the root of the secular determinant for the simple cubic crystal, built from the lattice-summed surface integrals iκ²∮W[Σ_R e^{ik·R}H_L(r+R), φ_L'] rather than from g, matches plane-wave diagonalization at two reference energies and improves from l_max = 2 to 10. The output shows t₀₀,₀₀ = (−0.056955 − 0.030042i) nm against (−0.056955 − 0.030041i) nm from the grid, a slower and non-monotonic approach for t₀₀,₄₀, and a band energy E − V₀ = 0.9450342 eV that differs from the plane-wave value by at most about 10⁻¹⁰ eV at l_max = 10 with lattice vectors up to 6a; at the reference energy of −8 eV this lattice cutoff, not l_max, sets the remaining difference.

## Check in Python

```python
# Full-potential multiple scattering. (lap+kap^2)psi=U psi, U=2mV/hbar^2, lengths in units of cube side a.
# J,N,H = j_l,n_l,h_l times real Y_L; W[f,g]=f dg/dn-g df/dn; phi_L regular solutions in the cell.
# S=-kap*surf W[J,phi], C=-kap*surf W[N,phi].  Under test: t^-1=-kap C S^-1+i kap, K=S C^-1,
# phi=JC-NS outside the bounding sphere, gS=i kap^2 surf W[H(r+R),phi], and the secular equation
# det[kap(C-iS)+gS]=0, whose matrix is i kap^2 surf W[sum_R exp(ikR) H_L(r+R), phi].
# Potential V=V0+V1*(cos 2pi x+cos 2pi y+cos 2pi z); functions invariant under C4v (m=0,4,8).
import numpy as np
from math import factorial, pi
from numpy.polynomial.legendre import leggauss
from scipy.special import spherical_jn, spherical_yn, eval_legendre
from scipy.optimize import brentq
from scipy.constants import hbar, m_e, e as qe

a_nm = 0.300
e0 = hbar**2/(2*m_e*(a_nm*1e-9)**2)/qe
V0, V1, E = -1.0, -1.0, 2.0
U0, U1, kap = V0/e0, V1/e0, np.sqrt(E/e0)
LMAX, NMAX, r0 = 10, 30, 0.7
LM = [(l, m) for l in range(LMAX+1) for m in (0, 4, 8) if m <= l]
ls = np.array([l for l, m in LM])
dfac = lambda n: float(np.prod(np.arange(n, 0, -2, dtype=float)))
rad_j = lambda L, x: [spherical_jn(l, x) for l in range(L+1)]
rad_n = lambda L, x: [spherical_yn(l, x) for l in range(L+1)]
rad_1 = lambda L, x: [np.ones_like(x)]*(L+1)
def rad_k(L, x):  # h_l(ix) = -i^(-l) times this decaying function
    k = [np.exp(-x)/x]; k.append(k[0]*(1+1/x))
    for l in range(1, L): k.append(k[l-1]+(2*l+1)/x*k[l])
    return k

def waves(p, n, lm, rad, kk):  # z_l(kk r) Y_lm and its derivative along n
    x, y, z = p; r2 = x*x+y*y+z*z; r = np.sqrt(r2); rn = (p*n).sum(0)
    top = max(l for l, m in lm); zl = rad(top+1, kk*r)
    f, df, rl = [], [], np.ones_like(r)
    for l in range(top+1):
        f.append(zl[l]/rl); df.append(-kk*zl[l+1]/rl*rn/r); rl = rl*r
    val = np.zeros((len(lm), r.size)); der = np.zeros_like(val)
    for m in sorted({m for l, m in lm}):
        if m == 0: A, dA = np.ones_like(r), np.zeros_like(r)
        else:
            w = (x+1j*y)**(m-1); A = (w*(x+1j*y)).real; dA = (m*w*(n[0]+1j*n[1])).real
        P0, d0, P1, d1 = 0*r, 0*r, dfac(2*m-1)+0*r, 0*r
        for l in range(m, top+1):
            if l > m:
                P = ((2*l-1)*z*P1-(l+m-1)*r2*P0)/(l-m)
                d = ((2*l-1)*(n[2]*P1+z*d1)-(l+m-1)*(2*rn*P0+r2*d0))/(l-m)
                P0, d0, P1, d1 = P1, d1, P, d
            if (l, m) in lm:
                c = np.sqrt((2*l+1)/(4*pi)*factorial(l-m)/factorial(l+m)*(2 if m else 1))
                i = lm.index((l, m)); PA = P1*A
                val[i] = c*f[l]*PA; der[i] = c*(df[l]*PA+f[l]*(d1*A+P1*dA))
    return val, der

def grid(xs, ys, zs): return np.array([g.ravel() for g in np.meshgrid(xs, ys, zs, indexing='ij')])
def box(w, hz, n):  # surface rule of a box 2w x 2w x 2hz for C4v-invariant integrands
    t, wt = leggauss(n); xp, wp = w*t[t > 0], w*wt[t > 0]
    fs = [((xp, xp, np.array([hz])), 2, 1., 4*np.outer(wp, wp)),
          ((xp, xp, np.array([-hz])), 2, -1., 4*np.outer(wp, wp)),
          ((np.array([w]), xp, hz*t), 0, 1., 8*np.outer(wp, hz*wt))]
    p = np.hstack([grid(*f[0]) for f in fs])
    nr = np.hstack([np.outer(np.eye(3)[f[1]]*f[2], np.ones(f[3].size)) for f in fs])
    return fs, p, nr, np.concatenate([f[3].ravel() for f in fs])
def wron(f, df, g, dg, w): return (f*w)@dg.T-(df*w)@g.T

# basis: u(x;s)=sum (is)^n g_n(x), g_n''=U1 cos(2pi x) g_n+g_(n-2); phi_L projects u u u on Y_L
D = 110
Uc = np.array([U1*(-1)**(m//2)*(2*pi)**m/factorial(m) if m % 2 == 0 else 0. for m in range(D+1)])
cf = np.zeros((NMAX+1, D+1)); cf[0, 0] = 1; cf[1, 1] = 1
for d in range(D-1):
    s = cf[:, :d+1]@Uc[d::-1][:d+1]
    s[2:] += cf[:-2, d]
    cf[:, d+2] = s/((d+1)*(d+2))
dg_ = np.arange(D+1)
gval = lambda x: cf@(x[None, :]**dg_[:, None])
gder = lambda x: (cf[:, 1:]*dg_[1:])@(x[None, :]**dg_[:-1, None])
ct, cw = leggauss(24); az = 2*pi*(np.arange(48)+0.5)/48; st = np.sqrt(1-ct**2)
sp = np.array([np.outer(st, np.cos(az)).ravel(), np.outer(st, np.sin(az)).ravel(), np.repeat(ct, 48)])
Y = waves(sp, 0*sp, LM, rad_1, 1.)[0]*np.repeat(cw, 48)*2*pi/48
nn = np.arange(NMAX+1); pw = [c[None, :]**nn[:, None] for c in sp]
XY = (pw[0][:, None, :]*pw[1][None, :, :]).reshape(-1, sp.shape[1])
mom = np.array([(XY@(pw[2]*y).T).reshape(NMAX+1, NMAX+1, NMAX+1) for y in Y])
mom *= np.array([dfac(2*l+1)/(4*pi)/r0**l for l in ls])[:, None, None, None]  # phi ~ (r/r0)^l Y
ntot = (nn[:, None, None]+nn[None, :, None]+nn[None, None, :])[None]
NP = NMAX//2+1
def momp(p): return mom*((ntot-ls[:, None, None, None] == 2*p) & (ntot <= NMAX))
def tens(w, gx, gy, gz): return np.einsum('Labc,ai,bj,ck->Lijk', w, gx, gy, gz, optimize=True).reshape(len(LM), -1)
fs, pts, nrm, wts = box(0.5, 0.5, 32)
phip, dphip = [], []
for p in range(NP):  # phi = sum_p (-eps)^p phi_p, eps = kap^2-U0
    w = momp(p); v, dv = [], []
    for xyz, ax, sg, _ in fs:
        g = [gval(c) for c in xyz]; v.append(tens(w, *g))
        g[ax] = sg*gder(xyz[ax]); dv.append(tens(w, *g))
    phip.append(np.hstack(v)); dphip.append(np.hstack(dv))
phip, dphip = np.array(phip), np.array(dphip)
print(f"a = {a_nm:.3f} nm, hbar^2/(2 m a^2) = {e0:.6f} eV")
print(f"single cube: V0 = {V0} eV, V1 = {V1} eV, E = {E} eV")
print(f"kappa = {kap/a_nm:.5f} 1/nm, kappa*a = {kap:.5f}")

# single cell; scaled matrices Sh, Ch with S = D Sh D, C = D^-1 Ch D, D=(kap r0)^l/(2l+1)!!
eps = kap**2-U0; pe = (-eps)**np.arange(NP)
phi, dphi = np.tensordot(pe, phip, 1), np.tensordot(pe, dphip, 1)
dl = np.array([(kap*r0)**l/dfac(2*l+1) for l in ls])
J, dJ = waves(pts, nrm, LM, rad_j, kap); N, dN = waves(pts, nrm, LM, rad_n, kap)
Sh = -kap*wron(J, dJ, phi, dphi, wts)/dl[:, None]; Ch = -kap*wron(N, dN, phi, dphi, wts)*dl[:, None]
Uof = lambda p: U0+U1*np.cos(2*pi*p).sum(0)
tv, wv = leggauss(24); tv, wv = tv/2, wv/2; pv = grid(tv, tv, tv); gv = gval(tv)
phv = tens(sum(pe[p]*momp(p) for p in range(NP)), gv, gv, gv)
Sv = -kap*(waves(pv, 0*pv, LM, rad_j, kap)[0]*Uof(pv)*grid(wv, wv, wv).prod(0))@phv.T/dl[:, None]
err = abs(Sv-Sh).max()/abs(Sh).max(); assert err < 1e-7
print(f"S surface vs volume, relative difference = {err:.1e}")
i4 = LM.index((4, 0))
print(f"S_00,00 = {Sh[0,0]:.6f}, C_00,00 = {Ch[0,0]:.6f}")
print(f"S_40,00 = {Sh[i4,0]*dl[i4]:.5e}, S_00,40 = {Sh[0,i4]*dl[i4]:.5e}")
print(f"C_40,00 = {Ch[i4,0]/dl[i4]:.5e}, C_00,40 = {Ch[0,i4]*dl[i4]:.5e}")

low = [(0, 0), (2, 0), (4, 0)]
def t_grid(M):  # Lippmann-Schwinger on voxels, one octant with mirror images
    h = 0.5/M; o = np.arange(2*M+1.); rr = h*np.sqrt((grid(o, o, o)**2).sum(0)); rr[0] = 1
    tab = -np.exp(1j*kap*rr)/(4*pi*rr)*h**3; rho = h*(3/(4*pi))**(1/3)
    tab[0] = -(np.exp(1j*kap*rho)*(rho/(1j*kap)+1/kap**2)-1/kap**2)
    ii = grid(*[np.arange(M)]*3).astype(int); nb = 2*M+1
    off = [[abs(c[:, None]-c[None, :])*f, (c[:, None]+c[None, :]+1)*f] for c, f in zip(ii, (nb*nb, nb, 1))]
    G = sum(tab[u+v+w] for u in off[0] for v in off[1] for w in off[2])
    p = (ii+0.5)*h; U = Uof(p); Jl = waves(p, 0*p, low, rad_j, kap)[0]
    psi = np.linalg.solve(np.eye(M**3)-G*U[None, :], Jl.T.astype(complex))
    return 8*h**3*(Jl*U)@psi
Ms = (6, 9, 12); tg = np.array([t_grid(M) for M in Ms])
tLS = np.linalg.solve(np.array([[1, M**-2., M**-3.] for M in Ms]), tg.reshape(3, -1))[0].reshape(3, 3)
for M, t in zip(Ms, tg): print(f"grid {2*M}^3: t_00,00 = {t[0,0]*a_nm:.6f} nm")
print(f"grid extrapolated: t_00,00 = {tLS[0,0]*a_nm:.6f} nm")
print(f"grid extrapolated: t_00,40 = {tLS[0,2]*a_nm:.4e} nm, t_20,20 = {tLS[1,1]*a_nm:.4e} nm")
for lm_ in (4, 6, 8, 10):
    ix = [i for i, l in enumerate(ls) if l % 2 == 0 and l <= lm_]; d = dl[ix]
    S_, C_ = Sh[np.ix_(ix, ix)], Ch[np.ix_(ix, ix)]
    CSi = np.linalg.solve(S_.T, C_.T).T
    th = np.linalg.inv(-kap*CSi+1j*kap*np.diag(d*d))
    print(f"lmax {lm_}: t_00,00 = {th[0,0]*a_nm:.6f} nm, t_00,40 = {th[0,2]*d[2]*a_nm:.4e} nm")
tLh = tLS/np.outer(d[:3], d[:3])
print(f"lmax 10: t_20,20 = {th[1,1]*d[1]**2*a_nm:.4e} nm")
err = abs(th[:3, :3]-tLh).max()/abs(tLh).max()
print(f"scaled t block l=0,2,4: max deviation from grid = {err:.1e}")
assert err < 5e-3 and abs(th[0, 0]/tLh[0, 0]-1) < 2e-3 and abs(th[0, 2]/tLh[0, 2]-1) < 3e-2
Kh = np.linalg.solve(C_.T, S_.T).T; Wr = np.linalg.solve(C_, d[:, None]**2*S_)
print(f"K=S C^-1: K_00,00 = {Kh[0,0]:.6f}, K_00,40 = {Kh[0,2]*d[2]:.4e}, K_40,00 = {Kh[2,0]*d[2]:.4e}")
w04, w40 = Wr[0, 2]*d[2], Wr[2, 0]/d[2]
print(f"wrong order C^-1 S: 00,40 = {w04:.4e}, 40,00 = {w40:.4e}")
print(f"without i*kappa: t_00,00 = {-Kh[0,0]/kap*a_nm:.6f} nm")
assert abs(Kh[0, 2]/Kh[2, 0]-1) < 3e-2 and abs(w04-w40) > 0.5*max(abs(w04), abs(w40))
assert abs(-Kh[0, 0]/kap-tLS[0, 0]) > 0.1*abs(tLS[0, 0])

# off-centre spherical well inside the cube: phi = JC - NS outside the bounding sphere
b, dz, Vw = 0.2, 0.15, -10.0; qw = np.sqrt((E-Vw)/e0); de = np.arctan(kap/qw*np.tan(qw*b))-kap*b
def well(p, n):
    u = p-np.array([[0], [0], [dz]]); r = np.sqrt((u*u).sum(0))
    return np.sin(kap*r+de)/(kap*r), (np.cos(kap*r+de)/r-np.sin(kap*r+de)/(kap*r*r))*(u*n).sum(0)/r
f, df = well(pts, nrm); Sw, Cw = -kap*wron(J, dJ, f, df, wts), -kap*wron(N, dN, f, df, wts)
po = np.array([[0.7], [0.3], [0.9]])
ser = waves(po, 0*po, LM, rad_j, kap)[0][:, 0]@Cw-waves(po, 0*po, LM, rad_n, kap)[0][:, 0]@Sw
ex = well(po, 0*po)[0][0]; assert abs(ser-ex) < 1e-7
print(f"well {Vw} eV, radius {b*a_nm:.3f} nm, shift {dz*a_nm:.3f} nm, delta0 = {de:.6f} rad")
print(f"at (0.7,0.3,0.9)a: exact phi = {ex:.9f}, JC-NS = {ser:.9f}")

# inner sum gS for the neighbour R=a*z, row L=(2,0), phi=j0(q r) of a constant potential V0
LI, l = 80, 2; xg, wg = leggauss(100); Pl = [eval_legendre(k, xg) for k in range(LI+l+1)]
hR = [spherical_jn(k, kap)+1j*spherical_yn(k, kap) for k in range(LI+l+1)]
gs = np.array([-4j*pi*kap*sum((-1)**((k+u-l)//2)*np.sqrt((2*l+1)*(2*k+1)*(2*u+1)/(4*pi))*0.5
     * (wg*Pl[l]*Pl[k]*Pl[u]).sum()*hR[u]*np.sqrt((2*u+1)/(4*pi))
     for u in range(abs(l-k), l+k+1, 2)) for k in range(LI+1)])
for w in (0.5, 0.9):
    _, p, n, ww = box(w, 0.5, 64); f, df = waves(p, n, [(0, 0)], rad_j, np.sqrt(eps))
    terms = gs*(-kap*wron(*waves(p, n, [(k, 0) for k in range(LI+1)], rad_j, kap), f, df, ww)[:, 0])
    ps = p+np.array([[0], [0], [1.]])
    direct = 1j*kap**2*(wron(*waves(ps, n, [(l, 0)], rad_j, kap), f, df, ww)
                        + 1j*wron(*waves(ps, n, [(l, 0)], rad_n, kap), f, df, ww))[0, 0]
    dev = [abs(terms[:k+1].sum()-direct)/abs(direct) for k in (10, 20, 40, 80)]
    print(f"bounding radius/R = {np.sqrt(2*w*w+0.25):.4f}: direct gS = {direct/a_nm:.6f} 1/nm")
    print("  relative error at inner l = 10,20,40,80: "+", ".join(f"{x:.1e}" for x in dev))
    if w == 0.5: assert dev[-1] < 1e-5
    else: assert abs(terms[-10:]).max() > 1e4*abs(direct)

# simple cubic crystal, k=(0,0,pi/2a)
kz = pi/2
def band1d(k):
    n = np.arange(-15, 16)
    return np.linalg.eigvalsh(np.diag((k+2*pi*n)**2)+U1/2*(np.eye(31, k=1)+np.eye(31, k=-1)))[0]
exact = (2*band1d(0.)+band1d(kz))*e0
print(f"crystal: k_z = {kz/a_nm:.5f} 1/nm, free value = {kz**2*e0:.6f} eV")
print(f"1D levels: e(0) = {band1d(0.)*e0:.8f} eV, e(k) = {band1d(kz)*e0:.8f} eV")
print(f"plane waves: E-V0 = {exact:.8f} eV = {exact*qe:.6e} J")
R = grid(*[np.arange(-6., 7.)]*3); R = R[:, (R*R).sum(0) <= 36.1]
print(f"lattice vectors: {R.shape[1]}, surface points: {pts.shape[1]}")
for Eb in (-8.0, -12.0):
    gam = np.sqrt(-Eb/e0); F = np.zeros(J.shape, complex); dF = F.copy()
    for s in range(0, R.shape[1], 50):
        Rc = R[:, s:s+50]; c = Rc.shape[1]
        v, dv = waves((pts[:, None, :]+Rc[:, :, None]).reshape(3, -1), np.tile(nrm, (1, c)), LM, rad_k, gam)
        for acc, arr in ((F, v), (dF, dv)):
            arr = arr.reshape(len(LM), c, -1); acc += np.cos(kz*Rc[2])@arr+1j*(np.sin(kz*Rc[2])@arr)
    Mp = np.array([wron(F, dF, phip[p], dphip[p], wts) for p in range(NP)])*(1j**(ls[:, None]-ls[None, :]))
    Mp = Mp/abs(Mp[0]).max(1)[None, :, None]
    assert abs(Mp.imag).max() < 1e-9
    Mp = Mp.real; errs = []
    print(f"E = {Eb} eV, gamma = {gam/a_nm:.5f} 1/nm")
    for lm_ in (2, 4, 6, 10):
        k = int((ls <= lm_).sum())
        det = lambda x: np.linalg.det(np.tensordot((-x/e0)**np.arange(NP), Mp[:, :k, :k], 1))
        xs = np.linspace(-1, 4, 61); ds = [det(x) for x in xs]
        roots = [brentq(det, xs[i], xs[i+1], xtol=1e-13) for i in range(60) if ds[i]*ds[i+1] < 0]
        best = min(roots, key=lambda x: abs(x-exact)) if roots else np.nan; errs.append(abs(best-exact))
        print(f"  lmax {lm_}, size {k}, roots in [-1,4] eV: {len(roots)}, E-V0 = {best:.8f} eV, error {errs[-1]:.1e} eV")
    print(f"  V0 at the root = {Eb-best:.8f} eV")
    assert errs[-1] < 1e-5 and errs[0] > 10*errs[-1]
print("success")
```

Output:

```
a = 0.300 nm, hbar^2/(2 m a^2) = 0.423331 eV
single cube: V0 = -1.0 eV, V1 = -1.0 eV, E = 2.0 eV
kappa = 7.24525 1/nm, kappa*a = 2.17358
S surface vs volume, relative difference = 1.1e-11
S_00,00 = 0.297512, C_00,00 = 0.561360
S_40,00 = 1.19220e-04, S_00,40 = 1.82249e-04
C_40,00 = 4.82864e+00, C_00,40 = -2.35350e-05
grid 12^3: t_00,00 = -0.056928-0.030002j nm
grid 18^3: t_00,00 = -0.056943-0.030025j nm
grid 24^3: t_00,00 = -0.056949-0.030032j nm
grid extrapolated: t_00,00 = -0.056955-0.030041j nm
grid extrapolated: t_00,40 = -2.4540e-05-1.2944e-05j nm, t_20,20 = -1.6025e-04-1.8605e-07j nm
lmax 4: t_00,00 = -0.056921-0.029991j nm, t_00,40 = -2.2622e-05-1.1920e-05j nm
lmax 6: t_00,00 = -0.056942-0.030023j nm, t_00,40 = -2.4366e-05-1.2847e-05j nm
lmax 8: t_00,00 = -0.056956-0.030043j nm, t_00,40 = -2.4701e-05-1.3029e-05j nm
lmax 10: t_00,00 = -0.056955-0.030042j nm, t_00,40 = -2.4571e-05-1.2960e-05j nm
lmax 10: t_20,20 = -1.6023e-04-1.8601e-07j nm
scaled t block l=0,2,4: max deviation from grid = 2.9e-04
K=S C^-1: K_00,00 = 0.527466, K_00,40 = 2.2755e-04, K_40,00 = 2.2713e-04
wrong order C^-1 S: 00,40 = 3.2454e-04, 40,00 = -2.7565e+00
without i*kappa: t_00,00 = -0.072802 nm
well -10.0 eV, radius 0.060 nm, shift 0.045 nm, delta0 = 0.200292 rad
at (0.7,0.3,0.9)a: exact phi = 0.249395606, JC-NS = 0.249395606
bounding radius/R = 0.8660: direct gS = -2.313341-0.898319j 1/nm
  relative error at inner l = 10,20,40,80: 1.8e-04, 1.0e-04, 4.8e-06, 8.1e-09
bounding radius/R = 1.3675: direct gS = -2.976300-1.469977j 1/nm
  relative error at inner l = 10,20,40,80: 7.6e-02, 1.3e+00, 4.5e+02, 6.2e+06
crystal: k_z = 5.23599 1/nm, free value = 1.044528 eV
1D levels: e(0) = -0.02987110 eV, e(k) = 1.00477638 eV
plane waves: E-V0 = 0.94503417 eV = 1.514112e-19 J
lattice vectors: 925, surface points: 1024
E = -8.0 eV, gamma = 14.49051 1/nm
  lmax 2, size 3, roots in [-1,4] eV: 1, E-V0 = 0.95472240 eV, error 9.7e-03 eV
  lmax 4, size 6, roots in [-1,4] eV: 1, E-V0 = 0.94480496 eV, error 2.3e-04 eV
  lmax 6, size 10, roots in [-1,4] eV: 1, E-V0 = 0.94503245 eV, error 1.7e-06 eV
  lmax 10, size 21, roots in [-1,4] eV: 1, E-V0 = 0.94503417 eV, error 1.0e-10 eV
  V0 at the root = -8.94503417 eV
E = -12.0 eV, gamma = 17.74717 1/nm
  lmax 2, size 3, roots in [-1,4] eV: 1, E-V0 = 0.95818140 eV, error 1.3e-02 eV
  lmax 4, size 6, roots in [-1,4] eV: 1, E-V0 = 0.94468642 eV, error 3.5e-04 eV
  lmax 6, size 10, roots in [-1,4] eV: 1, E-V0 = 0.94503144 eV, error 2.7e-06 eV
  lmax 10, size 21, roots in [-1,4] eV: 1, E-V0 = 0.94503417 eV, error 4.6e-11 eV
  V0 at the root = -12.94503417 eV
success
```
